Why O₂, superoxide and peroxide have successively longer bonds

**Question**

I am working on the oxidation of metals, where oxygen can be taken up as superoxide, O₂⁻, or peroxide, O₂²⁻. An exercise asks me to fill the molecular orbitals of O₂ and of these two ions, find the bond orders, and explain how the bond length changes.

I am stuck on three points. I have seen the σ and π levels drawn in different orders and don't know whether this matters. I don't see what a bond order means if it isn't a whole number. And I wonder whether orbitals are needed at all: the ions carry extra negative charge, so couldn't the atoms simply be repelling each other?

**Answer**

Start with the orbitals that receive the extra electrons, then count, then test the repulsion idea. Lengths are in Å, energies in eV, and the nuclei are held fixed while the electrons are treated.

**Why one π combination is antibonding**

Let the molecular axis be z. Take a 2pₓ orbital on each atom, p_A and p_B, with the same sign on the same side of the axis. Their overlap is S > 0. In the mean field of the other electrons, let α be the energy element of one atomic orbital with itself and β the element between the two. For ψ = c_A p_A + c_B p_B the orbital equations are

(α − ε)c_A + (β − εS)c_B = 0
(β − εS)c_A + (α − ε)c_B = 0

Adding and subtracting them gives

[α + β − ε(1 + S)](c_A + c_B) = 0
[α − β − ε(1 − S)](c_A − c_B) = 0

A nonzero solution therefore has either c_A = c_B or c_A = −c_B, with energies

ε(π) = (α + β)/(1 + S)
ε(π*) = (α − β)/(1 − S)

The π* orbital vanishes on the plane midway between the atoms. Normalisation requires 2c²(1 − S) = 1, where c is the size of each coefficient. The overlap population of one π* electron is then

2c_A c_B S = −2c²S = −S/(1 − S)

The negative sign means that density is removed from the region between the atoms.

To compare the energy shifts, define K = β − αS, which is negative here. Subtracting α from the two energies gives

ε(π) − α = K/(1 + S)
ε(π*) − α = −K/(1 − S)

So π* is raised by more than π is lowered. For the spin-up electrons of O₂, a Hartree–Fock calculation in the minimal STO-3G basis gives S = 0.1686, α = −16.321 eV and β = −7.200 eV. Hence

K = −7.200 + 16.321 × 0.1686 = −4.45 eV
lowering of π = 4.45/1.1686 = 3.81 eV
raising of π* = 4.45/0.8314 = 5.35 eV

The overlap population of a π* electron is −0.1686/0.8314 = −0.203.

**Filling the levels**

Each oxygen atom brings six valence electrons, so the three species have 12, 13 and 14. The first ten fill

σg(2s)² σu*(2s)² σg(2p)² πu⁴

Whether σg(2p) lies above or below πu makes no difference to the count, because both are full in all three species. The remaining electrons enter the two π*g orbitals:

O₂: (π*g)², two unpaired electrons
O₂⁻: (π*g)³, one unpaired electron
O₂²⁻: (π*g)⁴, no unpaired electrons

In O₂ the two electrons occupy different π* orbitals with parallel spins. If both were in orbital x, their Coulomb repulsion would be J_xx. In orbitals x and y with parallel spins it is J_xy − K_xy, where K_xy > 0 is the exchange integral. By symmetry J_xx = J_yy, so J_xx − J_xy = ½(J_xx + J_yy − 2J_xy). This is the electrostatic energy of the charge distribution ρ_x − ρ_y (each ρ being an orbital density), which cannot be negative. The parallel arrangement is therefore lower for given orbitals. With the orbitals reoptimised at the same bond length, the paired determinant lies 2.31 eV higher in the 6-31G* basis. This is not the excitation energy of a real singlet state, since the paired determinant, though a singlet, mixes two different singlet states.

**The bond orders**

The bond order is half the excess of bonding over antibonding electrons. Let n* be the number of π*g electrons. The bonding electrons are σg(2s)², σg(2p)² and πu⁴, eight in all. The antibonding ones are σu*(2s)² and the n* electrons in π*g. Thus

b = [8 − (2 + n*)]/2 = 3 − n*/2

O₂: n* = 2, b = 2
O₂⁻: n* = 3, b = 3/2
O₂²⁻: n* = 4, b = 1

A half-integer means that an odd number of electrons is left after the cancellation. It does not mean that one of two separate bonds has been cut in half.

The σ orbitals mix 2s with 2p, so you may ask whether labelling each one bonding or antibonding is safe. The electron density gives a check. For each spin, let P be the density matrix in the atomic basis and 𝐒 the full overlap matrix. Define the bond index

B = 2 Σ_spin Tr[(P𝐒)_AB (P𝐒)_BA]

Choose the orbitals on B as mirror images of those on A in the midplane. Occupied orbitals that are even under this reflection contribute blocks G/2 to both (P𝐒)_AB and (P𝐒)_BA; odd ones contribute −U/2. Here G and U are projection matrices, with G² = G and U² = U. Therefore

B = ½ Σ_spin Tr[(G − U)²]

In a minimal basis each atom has three σ functions: 1s, 2s and 2p_z. For each spin all three even σ combinations are occupied, so G = 1. Two of the three odd ones are occupied, so 1 − U is a projector of rank one and its trace is 1. This holds however s and p are mixed. The two spins together contribute 2 to the sum. Each of the four π spin-orbitals contributes 1 if its π* partner is empty and 0 if it is filled, which makes 4 − n*. Hence

B = ½[2 + (4 − n*)] = 3 − n*/2

The computed STO-3G densities give 2.0000, 1.5000 and 1.0000, as they should. In a larger basis this proof no longer applies.

**Why the bond gets longer**

In the two-orbital picture, stretching the bond weakens S and K, so the energy penalty −K/(1 − S) of a π* electron shrinks. With α held fixed, the energy of an electron placed there falls as the atoms move apart.

The force can be computed without holding α fixed. Add an electron to an empty orbital a of O₂ and leave the other orbitals unchanged. The energy rises by the one-electron energy of a plus its Coulomb and exchange interaction with all the electrons present. In Hartree–Fock theory that sum is the orbital energy, so

E(O₂⁻, frozen orbitals) = E(O₂) + ε(π*)

At the equilibrium length of O₂ the derivative of E(O₂) is zero. The outward force from the added electron is therefore

F = −dε(π*)/dR

In unrestricted Hartree–Fock with the 6-31G* basis, F = 12.59 eV/Å and the force constant of O₂ is k = 117.4 eV/Å². If the ion had the same force constant, its energy would vary as −Fx + ½kx² with the stretch x. The minimum is at

x = F/k = 12.59/117.4 = 0.107 Å

The relaxed calculation gives these lengths:

O₂: 1.167 Å
O₂⁻: 1.297 Å
O₂²⁻: 1.537 Å

These values depend on the basis. In the larger aug-cc-pVTZ basis they become 1.160, 1.291 and about 1.47 Å, so the first two move by less than 0.01 Å and the peroxide length by about 0.06 Å.

In 6-31G* the first stretch is 0.130 Å, somewhat more than the estimate. In this basis, letting the orbitals relax changes the initial force only to 12.51 eV/Å, so here the force is not the reason. That force falls to zero over 0.130 Å, which means an average curvature of 12.51/0.130 ≈ 96 eV/Å², below the 117.4 eV/Å² assumed. The estimate is therefore too short because it uses too large a curvature. This does not show that the ion's bond is softer than that of O₂ over the same range, since the curvature of O₂ itself averages only 76 eV/Å² over that range. The close match of frozen and relaxed force is special to 6-31G*. In aug-cc-pVTZ, which has diffuse functions, the frozen force is 9.2 eV/Å, the relaxed force 11.6 eV/Å, and the estimate is 0.081 Å against a stretch of 0.131 Å. The outward direction of the force is the same in both bases.

The second stretch, 0.240 Å (about 0.18 Å in aug-cc-pVTZ), is larger than the first although b falls by 1/2 each time. Bond order therefore gives the ordering here, not a linear scale of length.

**Is it just repulsion between extra charges?**

Net charge alone does not explain the trend. Remove one π* electron from O₂ instead. The ion O₂⁺ is charged too, but it has n* = 1 and b = 5/2, and its computed bond is shorter, 1.075 Å.

The second comparison makes the whole molecule neutral by adding lithium. The oxygen atoms keep the extra electrons, so this does not switch off the repulsion between them. It tests only whether the long bond requires an isolated ion with a net charge. In the neutral molecules LiO₂ and Li₂O₂, with lithium beside the O–O bond, the same Hartree–Fock level gives

LiO₂: R(O–O) = 1.299 Å, 2.96 electrons in π*
Li₂O₂: R(O–O) = 1.509 Å, 3.95 electrons in π*

The populations were found by projecting the density onto the π* orbitals of an O₂²⁻ unit of the same length. They are close to 3 and 4, and the bonds remain long. Repulsion may still affect the amount of stretching, but these numbers cannot measure it. In 6-31G* the peroxide bond is 0.028 Å shorter in Li₂O₂ than in the bare ion. That difference also contains the bonding to lithium, and it is smaller than the 0.06 Å by which the bare-ion length moves with the basis.

**How far to trust this for a real oxide**

As rough values, real O–O distances are about 1.2 Å in O₂, 1.3 Å in superoxides and 1.5 Å in peroxides. The calculation has the right order and size, but Hartree–Fock leaves out electron correlation. Second-order perturbation theory (MP2) in the same basis gives 1.246, 1.383 and 1.637 Å. Each length moves by 0.08 to 0.10 Å, which is not small beside the first stretch, yet the ordering survives. MP2 is itself approximate. The orbitals in all these calculations were also required to keep the symmetry of the molecule. Giving up that symmetry can lower the unrestricted energy. This happens for O₂⁺, so its length of 1.075 Å belongs to the symmetric solution, not the lowest one. The lower solution has its minimum near 1.11 Å, still shorter than O₂. For O₂, O₂⁻ and O₂²⁻ the symmetric solutions at the lengths above are local minima in 6-31G*, the peroxide ion only narrowly. For Li₂O₂, lower solutions with opposite spins shifted toward different oxygen atoms were not searched for, so its length belongs to the symmetric, spin-paired solution.

Hartree–Fock also fails to bind the extra electron of O₂⁻. It places the ion 1.48 eV above O₂ in 6-31G* and 0.91 eV above in aug-cc-pVTZ, whereas the real ion is bound by about 0.45 eV.

The bare peroxide ion needs more caution still. At R = 1.537 Å, with diffuse functions added to the basis, Hartree–Fock places it 7.58 eV above O₂⁻ plus a distant electron at rest (7.47 eV in aug-cc-pVTZ). A free O₂²⁻ would lose an electron; the finite basis holds it in place, so its computed length belongs to an artificially confined ion. In an oxide, the neighbouring cations provide the stabilisation. The two lithium molecules model that environment in a small way, but they are not crystals, and the effect of a full lattice on the length has not been computed here.

Nuclear motion does not blur the distinction: the harmonic zero-point spread of R in O₂ is 0.032 Å rms with the Hartree–Fock force constant, against a first stretch of 0.130 Å. That force constant is too large; the measured vibrational frequency corresponds to about 73 eV/Å² and a spread of 0.037 Å.

The count itself also has a limit. If you pull O₂ apart while keeping the same orbital filling, the formula still says b = 2, even when no bond is left. At large separation a single filling of molecular orbitals no longer describes two independent atoms. Use the bond order near equilibrium, where these lengths were computed. The numerical output below lists the values for each species.

Table of computed values

```
UHF/6-31G* diatomics; bond index in STO-3G at the same R
O2+     pi* electrons 1, unpaired 1, counted order 2.5, index 2.5000, R = 1.075 A
O2      pi* electrons 2, unpaired 2, counted order 2.0, index 2.0000, R = 1.167 A
O2-     pi* electrons 3, unpaired 1, counted order 1.5, index 1.5000, R = 1.297 A
O2(2-)  pi* electrons 4, unpaired 0, counted order 1.0, index 1.0000, R = 1.537 A
lengthening O2 -> O2-: 0.130 A
lengthening O2- -> O2(2-): 0.240 A
O2 <S^2> (pure triplet 2): 2.032
O2 paired minus parallel determinant: 2.31 eV
STO-3G pi overlap S: 0.1686
STO-3G alpha, beta: -16.321, -7.200 eV
STO-3G eps(pi), eps(pi*): -20.129, -10.970 eV
pi lowered by 3.808 eV, pi* raised by 5.351 eV
pi* overlap population per electron: -0.2027
frozen attachment energy: 3.606 eV; eps(pi*): 3.606 eV
outward force, frozen orbitals: 12.59 eV/A
outward force, relaxed orbitals: 12.51 eV/A
O2 force constant k: 117.4 eV/A^2
harmonic stretch, frozen force: 0.107 A
harmonic stretch, relaxed force: 0.107 A
LiO2: R(O-O) = 1.299 A, R(Li-O) = 1.768 A, pi* electrons 2.96
Li2O2: R(O-O) = 1.509 A, R(Li-O) = 1.729 A, pi* electrons 3.95
LiO2: hole in in-plane pi* costs 0.81 eV more
MP2/6-31G* O2: R = 1.246 A (UHF 1.167 A)
MP2/6-31G* O2-: R = 1.383 A (UHF 1.297 A)
MP2/6-31G* O2(2-): R = 1.637 A (UHF 1.537 A)
free O2(2-) above O2- at same R, UHF/6-31+G*: 7.58 eV
zero-point rms spread of R in O2: 0.032 A
```
